\section*{The Lifshitz formula from fluctuational electrodynamics}

\subsection*{1. Premises and conventions}

Body 1 fills $z<0$, body 2 fills $z>a$, and the gap between them is vacuum. The pressure $P$ is the mean force per area that pushes the bodies apart, so $P<0$ means attraction. Units are SI. Fields are expanded as $\mathbf E(t)=\int\mathbf E(\omega)e^{-i\omega t}\,d\omega/2\pi$, and $q=\omega/c$. Scalar and dyadic products carry no complex conjugation.

\begin{itemize}
\item[(A)] Each body is at rest and consists of flat homogeneous layers on a homogeneous substrate. A half-space stands for a thick plate with equilibrium radiation behind it.
\item[(B)] The response is linear, local, isotropic and non-magnetic. Each material has a relative permittivity $\varepsilon(\omega)$ that is independent of $a$.
\item[(C)] The materials are causal and absorbing: $\varepsilon$ is analytic for $\mathrm{Im}\,\omega>0$, $\varepsilon(-\omega^*)=\varepsilon(\omega)^*$, and $\mathrm{Im}\,\varepsilon>0$ for real $\omega>0$. It is smooth on the real axis, including $\omega=0$ (no dc conductivity), and $\varepsilon-1=O(\omega^{-2})$ at large $|\omega|$.
\item[(D)] Bodies and field are in equilibrium at one temperature $T$.
\end{itemize}

Premise (C) gives the Kramers--Kronig representation
\begin{equation}
\varepsilon(\omega)=1+\frac{2}{\pi}\int_0^\infty\frac{\nu\,\mathrm{Im}\,\varepsilon(\nu)}{\nu^2-\omega^2}\,d\nu ,\qquad \mathrm{Im}\,\omega>0 .
\end{equation}
Hence $\varepsilon(i\xi)$ is real and larger than 1 for $\xi\ge0$. The imaginary part of $\omega/(\nu^2-\omega^2)$ is $(\nu^2+|\omega|^2)\,\mathrm{Im}\,\omega/|\nu^2-\omega^2|^2$, so also
\begin{equation}\label{eq:passive}
\mathrm{Im}[\omega\varepsilon(\omega)]>0\qquad\text{for }\mathrm{Im}\,\omega>0 .
\end{equation}

\subsection*{2. Random sources}

Rytov's theory adds a noise current $\mathbf J$ of zero mean to the macroscopic Maxwell equations:
\begin{equation}\label{eq:maxwell}
\nabla\times\mathbf E=i\omega\mathbf B,\qquad
\nabla\times\mathbf B=\mu_0\mathbf J-\frac{i\omega}{c^2}\,\varepsilon\mathbf E .
\end{equation}
For stationary quantities $X$ and $X'$ define the symmetrised spectral density by
\begin{equation}
\tfrac12\langle X(\omega)X'^\dagger(\omega')+X'^\dagger(\omega')X(\omega)\rangle
=2\pi\delta(\omega-\omega')\,\langle XX'\rangle_\omega .
\end{equation}
The symmetrised equal-time average is then $\int\langle XX'\rangle_\omega\,d\omega/2\pi$.

By (B) and (D) the fluctuation--dissipation theorem applies. It sets the current spectrum equal to twice the dissipative conductivity $\omega\varepsilon_0\,\mathrm{Im}\,\varepsilon$ times the mean oscillator energy $\hbar\omega N/2$:
\begin{equation}\label{eq:fdt}
\langle J_i(\mathbf r)J_j(\mathbf r')\rangle_\omega
=\hbar\varepsilon_0\omega^2N(\omega)\,\mathrm{Im}\,\varepsilon(\mathbf r,\omega)\,\delta_{ij}\,\delta(\mathbf r-\mathbf r'),
\qquad N=\coth\frac{\hbar\omega}{2k_BT}.
\end{equation}
The spatial delta function expresses locality, and $\delta_{ij}$ isotropy.

\subsection*{3. Field correlations}

Eliminating $\mathbf B$ from \eqref{eq:maxwell} gives $L\mathbf E=i\omega\mu_0\mathbf J$ with $L=\nabla\times\nabla\times{}-q^2\varepsilon$. With the retarded Green tensor $G=L^{-1}$,
\begin{equation}
E_i(\mathbf r)=i\omega\mu_0\int d^3r'\,G_{ij}(\mathbf r,\mathbf r')J_j(\mathbf r').
\end{equation}
Repeated Cartesian indices are summed. Insert this solution twice and use \eqref{eq:fdt} with $\mu_0\varepsilon_0=1/c^2$:
\begin{equation}\label{eq:EEsource}
\langle E_i(\mathbf r)E_j(\mathbf r')\rangle_\omega
=\hbar\mu_0\omega^2N\,q^2\!\int d^3s\;G_{il}(\mathbf r,\mathbf s)\,\mathrm{Im}\,\varepsilon(\mathbf s)\,G_{jl}^*(\mathbf r',\mathbf s).
\end{equation}

The source integral follows from an operator identity. The double curl is real and symmetric under integration by parts, since absorption removes the boundary terms. Thus $G$ is symmetric, $G^\dagger=G^*$, and $L^\dagger-L=2iq^2\,\mathrm{Im}\,\varepsilon$ for real $\omega$. Therefore
\begin{equation}
2i\,\mathrm{Im}\,G=G-G^\dagger=G(L^\dagger-L)G^\dagger=2iq^2\,G\,(\mathrm{Im}\,\varepsilon)\,G^\dagger .
\end{equation}
This reduces \eqref{eq:EEsource} to $\mathrm{Im}\,G$. The magnetic correlation follows from $\mathbf B=\nabla\times\mathbf E/i\omega$:
\begin{equation}\label{eq:corr}
\langle E_iE_j\rangle_\omega=\hbar\mu_0\omega^2N\,\mathrm{Im}\,G_{ij},\qquad
\langle B_iB_j\rangle_\omega=\hbar\mu_0N\,\mathrm{Im}\,G^B_{ij}.
\end{equation}
Here $G^B_{ij}=\epsilon_{ilm}\epsilon_{jpr}\,\partial_l\partial'_pG_{mr}$ is $G$ with a curl taken on each argument, and $\epsilon_{ilm}$ is the Levi-Civita symbol.

\subsection*{4. Maxwell stress}

In vacuum the normal component of the stress tensor is
\begin{equation}
T_{zz}=\frac12\sum_i\eta_i\Big(\varepsilon_0E_i^2+\frac{B_i^2}{\mu_0}\Big),\qquad(\eta_x,\eta_y,\eta_z)=(-1,-1,1).
\end{equation}
Both $N$ and $\mathrm{Im}\,G$ are odd in $\omega$, so the spectra \eqref{eq:corr} are even. Folding the frequency integral onto $\omega>0$ gives
\begin{equation}\label{eq:stress}
\langle T_{zz}\rangle=\frac{\hbar}{2\pi}\int_0^\infty d\omega\,N\,\mathrm{Im}\,\Theta,\qquad
\Theta=\sum_i\eta_i\big(q^2G_{ii}+G^B_{ii}\big)_{\mathbf r'\to\mathbf r}.
\end{equation}
In a stationary state the mean field momentum is constant. The force per area on body 1 along $+z$, which is $-P$, thus equals $\langle T_{zz}\rangle$ in the gap minus $\langle T_{zz}\rangle$ behind the body. The limit $\mathbf r'\to\mathbf r$ is taken after this subtraction.

\subsection*{5. Plane waves and reflection coefficients}

By (A) the lateral wave vector $\mathbf k$ is conserved. In a medium $j$, and in vacuum, define
\begin{equation}
\kappa_j=\sqrt{k^2-\varepsilon_jq^2},\qquad\kappa=\sqrt{k^2-q^2}.
\end{equation}
The roots have positive real part for $\mathrm{Im}\,\omega>0$, and real frequencies are reached from above. Vacuum waves that travel or decay towards $\pm z$ have wave vectors $\mathbf K^\pm=\mathbf k\pm i\kappa\hat{\mathbf z}$ and polarisation vectors
\begin{equation}\label{eq:pol}
\mathbf e^\pm_{\rm TE}=\hat{\mathbf k}\times\hat{\mathbf z},\qquad
\mathbf e^\pm_{\rm TM}=\frac{k\hat{\mathbf z}\mp i\kappa\hat{\mathbf k}}{q}.
\end{equation}
Together with $\mathbf K^\pm/q$ these form an orthonormal triad, and
\begin{equation}\label{eq:curl}
\mathbf K^\pm\times\mathbf e^\pm_{\rm TE}=-q\,\mathbf e^\pm_{\rm TM},\qquad
\mathbf K^\pm\times\mathbf e^\pm_{\rm TM}=q\,\mathbf e^\pm_{\rm TE}.
\end{equation}
Mirror symmetry in the plane of incidence keeps the two polarisations $\sigma={\rm TE},{\rm TM}$ separate on reflection.

Let $u$ be the component along $\hat{\mathbf k}\times\hat{\mathbf z}$ of $\mathbf E$ for TE and of $\mathbf B$ for TM. By \eqref{eq:pol} and \eqref{eq:curl}, the reflection coefficient in this basis is the ratio of reflected to incident $u$. Continuity of the tangential fields makes $u$ continuous, together with $\partial_zu$ for TE and $\varepsilon^{-1}\partial_zu$ for TM. For a wave in medium $i$ that meets a half-space $j$, with transmission coefficient $t$, these conditions read $1+r_{ij}=t$ and $Y_i(1-r_{ij})=Y_jt$. They give the Fresnel coefficients
\begin{equation}\label{eq:fresnel}
r_{ij}=\frac{Y_i-Y_j}{Y_i+Y_j},\qquad Y_j^{\rm TE}=\kappa_j,\qquad Y_j^{\rm TM}=\frac{\kappa_j}{\varepsilon_j}.
\end{equation}

Now place a film $f$ of thickness $d$ between vacuum $v$ and a substrate $s$. At depth $\zeta$ in the film, $u\propto e^{-\kappa_f\zeta}+b\,e^{\kappa_f\zeta}$, and reflection at $\zeta=d$ fixes $b=r_{fs}e^{-2\kappa_fd}$. Matching at $\zeta=0$ requires $Y_v(1-r)/(1+r)=Y_f(1-b)/(1+b)$, whence
\begin{equation}\label{eq:film}
r=\frac{r_{vf}+b}{1+r_{vf}b}=\frac{r_{vf}+r_{fs}e^{-2\kappa_fd}}{1+r_{vf}r_{fs}e^{-2\kappa_fd}}.
\end{equation}
For more layers, replace $r_{fs}$ by the coefficient of the stack beneath the film and iterate.

Two properties follow. First, at $\omega=i\xi$ all $Y_j$ are positive, so $|r_{ij}|<1$. The identity
\begin{equation}\label{eq:bound}
1-r^2=\frac{(1-r_{vf}^2)(1-b^2)}{(1+r_{vf}b)^2}
\end{equation}
then shows, layer by layer, that $r$ is real with $|r|<1$. Second, at fixed $k$ and large $|\omega|$, premise (C) gives $\kappa_j-\kappa=(1-\varepsilon_j)q^2/(\kappa_j+\kappa)=O(\omega^{-1})$. Hence $r=O(\omega^{-2})$.

\subsection*{6. Green tensor in the gap}

Write $G=G_0+G_{\rm sc}$. The free part $G_0$ is the operator $1+\nabla\nabla/q^2$ applied to $e^{iq|\mathbf r-\mathbf r'|}/4\pi|\mathbf r-\mathbf r'|$. In Weyl's plane-wave expansion of this spherical wave the operator becomes $1-\mathbf K^\pm\mathbf K^\pm/q^2=\sum_\sigma\mathbf e_\sigma^\pm\mathbf e_\sigma^\pm$. With $\mathbf r=(\boldsymbol\rho,z)$,
\begin{equation}
G_0=\int\frac{d^2k}{(2\pi)^2}\,\frac{e^{i\mathbf k\cdot(\boldsymbol\rho-\boldsymbol\rho')}}{2\kappa}
\sum_\sigma\mathbf e_\sigma^\pm\mathbf e_\sigma^\pm\,e^{-\kappa|z-z'|},
\end{equation}
where the upper sign holds for $z>z'$ and the lower for $z<z'$.

Fix $\mathbf k$ and $\sigma$. The source emits the waves $\mathbf e^\pm e^{\mp\kappa z}\,\mathbf S_\pm$ with $\mathbf S_\pm=\mathbf e^\pm e^{\pm\kappa z'}$. The bodies add waves $\mathbf e^\pm e^{\mp\kappa z}\,\mathbf A_\pm$. Let $r_1$ and $r_2$ be the reflection coefficients seen from the gap, each referred to its own surface. The wave leaving a surface is that coefficient times the total wave arriving:
\begin{equation}
\mathbf A_+=r_1(\mathbf A_-+\mathbf S_-),\qquad
\mathbf A_-=r_2e^{-2\kappa a}(\mathbf A_++\mathbf S_+).
\end{equation}
With the round-trip factor $R_\sigma=r_1^\sigma r_2^\sigma e^{-2\kappa a}$ the solution is
\begin{equation}
\mathbf A_+=\frac{r_1\mathbf S_-+R\,\mathbf S_+}{1-R},\qquad
\mathbf A_-=\frac{r_2e^{-2\kappa a}\mathbf S_++R\,\mathbf S_-}{1-R}.
\end{equation}
Therefore, with the index $\sigma$ suppressed inside the sum,
\begin{equation}\label{eq:Gsc}
\begin{split}
G_{\rm sc}=\int\frac{d^2k}{(2\pi)^2}\,&\frac{e^{i\mathbf k\cdot(\boldsymbol\rho-\boldsymbol\rho')}}{2\kappa}\sum_\sigma\frac{1}{1-R}
\Big[r_1\,\mathbf e^+\mathbf e^-e^{-\kappa(z+z')}+r_2\,\mathbf e^-\mathbf e^+e^{-\kappa(2a-z-z')}\\
&+R\,\mathbf e^+\mathbf e^+e^{-\kappa(z-z')}+R\,\mathbf e^-\mathbf e^-e^{\kappa(z-z')}\Big].
\end{split}
\end{equation}

\subsection*{7. Pressure as a real-frequency integral}

Each term of \eqref{eq:Gsc} is proportional to $\mathbf e^\alpha\mathbf e^\beta\exp(i\mathbf K^\alpha\cdot\mathbf r-i\mathbf K^\beta\cdot\mathbf r')$ with $\alpha,\beta=\pm1$. The two curls in $G^B$ turn the dyad into $(\mathbf K^\alpha\times\mathbf e^\alpha)(\mathbf K^\beta\times\mathbf e^\beta)$. By \eqref{eq:curl} this is $q^2$ times the dyad of the other polarisation. For either polarisation, the term therefore enters $\Theta$ with the weight
\begin{equation}
q^2\sum_i\eta_i\big(\mathbf e^\alpha_{\rm TE}\mathbf e^\beta_{\rm TE}+\mathbf e^\alpha_{\rm TM}\mathbf e^\beta_{\rm TM}\big)_{ii}
=-q^2+k^2+\alpha\beta\kappa^2=(1+\alpha\beta)\,\kappa^2 .
\end{equation}
The first two terms of \eqref{eq:Gsc} have $\alpha\beta=-1$ and drop out. The last two have weight $2\kappa^2$ each, and their exponentials equal 1 at $z=z'$. Thus
\begin{equation}\label{eq:f}
\Theta_{\rm sc}=\int\frac{d^2k}{(2\pi)^2}\,\Phi(k,\omega),\qquad
\Phi=2\kappa\sum_\sigma\frac{R_\sigma}{1-R_\sigma}.
\end{equation}
This is independent of $z$, so the forces on the two bodies are equal and opposite.

The equilibrium radiation behind a plate is described by the same formulas, with vacuum taken as the limit of a weakly absorbing medium. There the second reflector is absent, so $R=0$ and $\Theta_{\rm sc}=0$. The remaining $G_0$ term is the same as in the gap and cancels in the force. Equation \eqref{eq:stress} becomes
\begin{equation}\label{eq:Preal}
P=-\frac{\hbar}{2\pi}\int\frac{d^2k}{(2\pi)^2}\int_0^\infty d\omega\,N(\omega)\,\mathrm{Im}\,\Phi(k,\omega),
\end{equation}
where the frequency integral is done first, at fixed $k>0$.

\subsection*{8. Imaginary frequencies}

The function $\Phi$ is analytic for $\mathrm{Im}\,\omega>0$. A branch cut of $\kappa_j$ would need $\varepsilon_j\omega^2$ real and positive there. Then $\omega\varepsilon_j$ would be a positive multiple of $1/\omega$, which contradicts \eqref{eq:passive}. A pole of $\Phi$ would need $R_\sigma=1$, that is, a source-free solution of $L\mathbf E=0$ decaying as $z\to\pm\infty$. Multiply that equation by $\mathbf E^*/\omega$ and integrate by parts:
\begin{equation}
\int dz\,\Big(\frac{|\nabla\times\mathbf E|^2}{\omega}-\frac{\omega\varepsilon}{c^2}\,|\mathbf E|^2\Big)=0 .
\end{equation}
By \eqref{eq:passive} the imaginary part of the left side is negative unless $\mathbf E=0$. So there is no pole.

For real $\omega\ne0$, absorption excludes such a solution by the same equation. At $\kappa=0$ each $r$ equals $-1$, and the prefactor $\kappa$ in \eqref{eq:f} cancels the resulting simple zero of $1-R$. At $\omega=0$, \eqref{eq:bound} gives $|R|<1$. At large $|\omega|$, $R=O(\omega^{-4})$ and so $\Phi=O(\omega^{-3})$.

On the real axis $\Phi(k,-\omega)=\Phi(k,\omega)^*$, and $N$ is odd. Hence
\begin{equation}
\int_0^\infty N\,\mathrm{Im}\,\Phi\,d\omega=\frac{1}{2i}\;\mathrm{PV}\!\int_{-\infty}^\infty N\,\Phi\,d\omega ,
\end{equation}
with the principal value taken at $\omega=0$. The poles of $N$ lie at $\omega=i\xi_n$, with the Matsubara frequencies
\begin{equation}
\xi_n=\frac{2\pi nk_BT}{\hbar},
\end{equation}
and each has residue $2k_BT/\hbar$. Close the contour by large upper semicircles that pass midway between poles. On them $N$ is bounded, so their contribution tends to zero. Each pole with $n\ge1$ contributes $2\pi i$ times its residue. The pole at $n=0$ lies on the path and contributes half of that. Thus
\begin{equation}\label{eq:matsubara}
\int_0^\infty N\,\mathrm{Im}\,\Phi\,d\omega=\frac{2\pi k_BT}{\hbar}\,{\sum_{n\ge0}}'\,\Phi(k,i\xi_n),
\end{equation}
where the prime gives the term $n=0$ the weight $1/2$.

\subsection*{9. The Lifshitz formula}

Insert \eqref{eq:matsubara} and \eqref{eq:f} into \eqref{eq:Preal}. With $\kappa_n^2=k^2+\xi_n^2/c^2$,
\begin{equation}\label{eq:P}
P=-2k_BT\,{\sum_{n\ge0}}'\int\frac{d^2k}{(2\pi)^2}\,\kappa_n\sum_{\sigma={\rm TE,TM}}
\frac{r_1^\sigma r_2^\sigma e^{-2\kappa_na}}{1-r_1^\sigma r_2^\sigma e^{-2\kappa_na}} .
\end{equation}
The coefficients are those of \eqref{eq:fresnel} and \eqref{eq:film}, evaluated with $\varepsilon_j(i\xi_n)$ and $\kappa_j^2=k^2+\varepsilon_j(i\xi_n)\,\xi_n^2/c^2$.

Let $\mathcal F$ be the interaction free energy per area, with $\mathcal F\to0$ as $a\to\infty$. Reversible isothermal work gives $P=-(\partial\mathcal F/\partial a)_T$. By (B) the reflection coefficients do not depend on $a$, so $\partial_a\ln(1-R)=2\kappa_nR/(1-R)$. The bound $|R|\le e^{-2\kappa_na}$ makes \eqref{eq:P} absolutely convergent and permits integration over $a$ term by term:
\begin{equation}\label{eq:F}
\boxed{\;\mathcal F=k_BT\,{\sum_{n\ge0}}'\int\frac{d^2k}{(2\pi)^2}\sum_{\sigma={\rm TE,TM}}
\ln\big[1-r_1^\sigma r_2^\sigma e^{-2\kappa_na}\big]\;}
\end{equation}
Equations \eqref{eq:P} and \eqref{eq:F} hold under premises (A)--(D).

For identical bodies $R=r^2e^{-2\kappa_na}$ lies in $[0,1)$, so they attract at every separation. Substitute $x=2\kappa_na$, with lower limit $x_n=2\xi_na/c$. The measure $d^2k/(2\pi)^2$ becomes $x\,dx/8\pi a^2$, and
\begin{equation}\label{eq:x}
\begin{aligned}
\mathcal F&=\frac{k_BT}{8\pi a^2}\,{\sum_{n\ge0}}'\sum_\sigma\int_{x_n}^\infty x\,\ln\big(1-r_\sigma^2e^{-x}\big)\,dx,\\
P&=-\frac{k_BT}{8\pi a^3}\,{\sum_{n\ge0}}'\sum_\sigma\int_{x_n}^\infty\frac{x^2\,r_\sigma^2e^{-x}}{1-r_\sigma^2e^{-x}}\,dx .
\end{aligned}
\end{equation}

At $n=0$ every $\kappa_j$ equals $k$, because the static permittivities are finite. Then $r_{\rm TE}=0$, and $r_{\rm TM}$ follows from \eqref{eq:film} with $r_{ij}=[\varepsilon_j(0)-\varepsilon_i(0)]/[\varepsilon_j(0)+\varepsilon_i(0)]$.

A reference value results from setting $r_\sigma^2=1$ in \eqref{eq:x} and letting $T\to0$. The sum $k_BT\sum'_n$ becomes $(\hbar c/4\pi a)\int dx_n$, and the integral over $x_n$ from 0 to $x$ gives a factor $x$:
\begin{equation}\label{eq:ideal}
P_{\rm id}=-\frac{\hbar c}{16\pi^2a^4}\int_0^\infty\frac{x^3\,dx}{e^x-1}=-\frac{\pi^2\hbar c}{240\,a^4}.
\end{equation}

\subsection*{10. Illustration: silica-coated silicon}

Take two identical silicon plates at $T=300$ K, each with an oxide film of thickness $d=200$ nm. The gap between the oxide surfaces is $a=1000$ nm. Model both materials by damped oscillators without free carriers, which satisfy (C):
\begin{equation}
\varepsilon(i\xi)=1+\sum_l\frac{C_l}{1+g\,\xi/\omega_l+\xi^2/\omega_l^2}.
\end{equation}
The substrate has one oscillator, at an assumed energy $\hbar\omega_l=4$ eV. Its strength is $\varepsilon_s(0)-1$, with the compiled static dielectric constant of silicon, $\varepsilon_s(0)=11.7$ (Ioffe Institute). The film is a model silica with two oscillators: assumed strengths $1.8$ and $1.1$ at assumed energies $0.1$ eV and $13$ eV, so that $\varepsilon_f(0)=3.90$. All three have the assumed relative damping $g=0.1$. The results below belong to this model.

Here $\hbar\xi_1=0.162$ eV and $x_1=1.65$. In \eqref{eq:fresnel} and \eqref{eq:film} use $2a\kappa_j=[x^2+(\varepsilon_j-1)x_n^2]^{1/2}$. Numerical integration of \eqref{eq:x} for $n\le12$ gives:

\begin{center}
\begin{tabular}{lcc}
\hline
Contribution & $\mathcal F$ (nJ/m$^2$) & $P$ (mPa)\\
\hline
$n=0$, TM & $-0.0557$ & $-0.1038$\\
$n\ge1$, TM & $-0.0269$ & $-0.0940$\\
$n\ge1$, TE & $-0.0083$ & $-0.0235$\\
\hline
Total & $-0.0909$ & $-0.2212$\\
\hline
\end{tabular}
\end{center}

In the omitted terms $x>1$, so $R/(1-R)\le2e^{-x}$. Their contribution to $|P|$ is at most
\begin{equation}
\Delta=\frac{k_BT}{2\pi a^3}\sum_{n\ge13}(x_n^2+2x_n+2)\,e^{-x_n}=2.2 \times 10^{-7}\ \text{mPa}.
\end{equation}
Since $|\ln(1-R)|\le R/(1-R)$, their contribution to $|\mathcal F|$ is at most $a\Delta$.

The static term supplies a fraction $0.47$ of the pressure. The total is $0.17$ times the reference value $P_{\rm id}=-1.30$ mPa of \eqref{eq:ideal}. For $d=0$ and the same vacuum gap, \eqref{eq:film} reduces to $r_{vs}$ and the pressure is $-0.399$ mPa. The oxide films thus weaken the attraction to $0.55$ times that of the bare plates.